# Scalar relativity and the ionization and polarizability trends of caesium and francium: a numerical check

```python
# Result under test: scalar relativity reverses the Cs -> Fr trends of the
# ionization energy I and the static dipole polarizability alpha.
# Method: spherical LSDA atoms in B-splines, atomic units internally.
# Z: nuclear charge; r: radius; w: quadrature weights; l: angular momentum;
# rho: radial density (integrates to electron number); v: non-nuclear potential.
# Spin-free Dirac pair: large function u/r, small part grad(v_small/r)/(2c).
import numpy as np
from scipy.interpolate import BSpline, CubicSpline
from scipy.linalg import eigh, block_diag
from scipy.constants import physical_constants, fine_structure
from pyscf import gto, dft

C = 1 / fine_structure
EV = physical_constants['Hartree energy in eV'][0]
ANG = physical_constants['Bohr radius'][0] * 1e10


class RadialGrid:
    def __init__(self, relativistic, r_max=45.0):
        self.rel = relativistic
        scale = 1e-4 if relativistic else 2e-3
        fine = np.r_[0.0, np.geomspace(1e-7, r_max, 20000)]
        x = 3.6 * np.log1p(fine / scale) + 0.6 * fine
        breaks = np.interp(np.linspace(0, x[-1], int(x[-1]) + 1), x, fine)
        breaks[0], breaks[-1] = 0.0, r_max
        node, weight = np.polynomial.legendre.leggauss(8)
        half = np.diff(breaks) / 2
        mid = (breaks[1:] + breaks[:-1]) / 2
        self.r = (mid[:, None] + half[:, None] * node).ravel()
        self.w = (half[:, None] * weight).ravel()
        deg = 6
        knots = np.r_[[0.0] * deg, breaks, [r_max] * deg]
        spline = BSpline(knots, np.eye(len(knots) - deg - 1), deg)
        b, db = spline(self.r), spline.derivative()(self.r)
        norm = np.sqrt(self.w @ b**2)
        b, db = b / norm, db / norm
        self.channel = [self.make_channel(l, b, db) for l in range(5)]
        self.kernel = [self.coulomb(L, b, db, r_max) for L in (0, 1)]

    def make_channel(self, l, b, db):
        cols = slice(1 if l == 0 else 2, -1)
        b, db = b[:, cols], db[:, cols]
        g2 = b / self.r[:, None]
        g1 = db - g2
        w = self.w[:, None]
        S = b.T @ (w * b)
        T = 0.5 * (g1.T @ (w * g1) + l * (l + 1) * g2.T @ (w * g2))
        d = np.sqrt(2 * C**2 / np.diag(T))
        M = block_diag(S, T / (2 * C**2) * np.outer(d, d)) if self.rel else S
        Linv = np.linalg.inv(np.linalg.cholesky(M))
        return b, g1, g2, T, d, Linv

    def coulomb(self, L, b, db, r_max):
        # matrix of r_<^L / r_>^(L+1), from the radial Poisson equation
        cols = slice(1 if L == 0 else 2, -1)
        b, db = b[:, cols], db[:, cols]
        g = b / self.r[:, None]
        w = self.w[:, None]
        A = db.T @ (w * db) + L * (L + 1) * g.T @ (w * g)
        edge = np.outer(self.r**L, self.r**L) / r_max**(2 * L + 1)
        return (2 * L + 1) * g @ np.linalg.solve(A, g.T) + edge

    def first(self, l):
        # number of negative-energy solutions below the electron states
        return self.channel[l][0].shape[1] if self.rel else 0

    def levels(self, l, potential, count=None):
        b, g1, g2, T, d, Linv = self.channel[l]
        n = b.shape[1]
        wv = (self.w * potential)[:, None]
        H = b.T @ (wv * b)
        if self.rel:
            W = g1.T @ (wv * g1) + l * (l + 1) * g2.T @ (wv * g2)
            low = (W / (4 * C**2) - T) * np.outer(d, d)
            H = np.block([[H, T * d], [(T * d).T, low]])
        else:
            H = H + T
        A = Linv @ H @ Linv.T
        A = (A + A.T) / 2
        start = self.first(l)
        subset = None if count is None else [start, start + count - 1]
        e, x = eigh(A, subset_by_index=subset)
        x = Linv.T @ x
        u = b @ x[:n]
        if self.rel:
            y = d[:, None] * x[n:] / (2 * C)
            return e, u, g1 @ y, g2 @ y
        return e, u, np.zeros_like(u), np.zeros_like(u)


def pw_fit(rs, A, a1, b1, b2, b3, b4):
    q = 2 * A * (b1 * rs**0.5 + b2 * rs + b3 * rs**1.5 + b4 * rs**2)
    return -2 * A * (1 + a1 * rs) * np.log1p(1 / q)


def xc_energy(na, nb):
    # LSDA exchange-correlation energy per volume
    n = na + nb
    z4 = ((na - nb) / n)**4
    rs = (3 / (4 * np.pi * n))**(1 / 3)
    fz = ((2 * na / n)**(4 / 3) + (2 * nb / n)**(4 / 3) - 2) / (2**(4 / 3) - 2)
    e0 = pw_fit(rs, 0.0310907, 0.21370, 7.5957, 3.5876, 1.6382, 0.49294)
    e1 = pw_fit(rs, 0.01554535, 0.20548, 14.1189, 6.1977, 3.3662, 0.62517)
    ac = -pw_fit(rs, 0.0168869, 0.11125, 10.357, 3.6231, 0.88026, 0.49671)
    ec = e0 + ac * fz / 1.709921 * (1 - z4) + (e1 - e0) * fz * z4
    ex = -0.75 * (6 / np.pi)**(1 / 3) * (na**(4 / 3) + nb**(4 / 3))
    return ex + n * ec


def xc_potential(n):
    # complex-step derivatives with respect to the two spin densities
    h = 1e-20
    va = xc_energy(n[0] * (1 + 1j * h), n[1] + 0j).imag / (h * n[0])
    vb = xc_energy(n[0] + 0j, n[1] * (1 + 1j * h)).imag / (h * n[1])
    return np.array([va, vb])


def scf(grid, Z, core, f, v=None):
    # core[l]: filled shells of each l; f: occupation of the spin-up valence s
    r, w = grid.r, grid.w
    if v is None:
        x = r * Z**(1 / 3) / 0.8853
        v = np.array([(Z - 1) * (1 - (1 + 0.536 * x)**-2) / r] * 2)
    q = np.sqrt(np.tile(w * r * np.exp(-r / 6), 2))
    old_v, old_F = [], []
    for iteration in range(150):
        rho = np.zeros((2, len(r)))
        orbital_sum = np.zeros(2)
        for spin in (0, 1):
            if spin == 1 and f == 0:
                rho[1], orbital_sum[1] = rho[0], orbital_sum[0]
                v[1] = v[0]
                break
            for l, count in enumerate(core):
                has_valence = l == 0 and spin == 0
                number = count + int(has_valence)
                e, u, s1, s2 = grid.levels(l, v[spin] - Z / r, number)
                dens = u**2 + s1**2 + l * (l + 1) * s2**2
                occ = np.full(number, 2 * l + 1.0)
                if has_valence:
                    occ[-1] = f
                    e_val, dens_val = e[-1], dens[:, -1]
                rho[spin] += dens @ occ
                orbital_sum[spin] += occ @ e
        total = rho.sum(0)
        vh = grid.kernel[0] @ (w * total)
        n = np.maximum(rho / (4 * np.pi * r**2), 1e-20)
        energy = (orbital_sum.sum() - np.sum(w * rho * v)
                  + 0.5 * np.sum(w * total * vh)
                  + np.sum(w * 4 * np.pi * r**2 * xc_energy(n[0], n[1])))
        F = (vh + xc_potential(n) - v).ravel()
        if np.linalg.norm(q * F) < 2e-5:
            return dict(E=energy, e=e_val, v=v, rho=rho,
                        r1=np.sum(w * r * dens_val),
                        r2=np.sum(w * r**2 * dens_val))
        flat = v.ravel().copy()
        new = flat + 0.3 * F
        if iteration >= 3:
            dF = np.array([F - g for g in old_F[-6:]]).T
            dV = np.array([flat - g for g in old_v[-6:]]).T
            mix = np.linalg.lstsq(q[:, None] * dF, q * F, rcond=1e-10)[0]
            new = flat + 0.4 * F - (dV + 0.4 * dF) @ mix
        old_v.append(flat)
        old_F.append(F)
        v = new.reshape(2, -1)
    raise AssertionError('self-consistency not reached')


def pair_density(a, i, b, keep, la, lb):
    # dipole part of the product of orbital i (la) with orbitals keep (lb)
    k = 0.5 * (la * (la + 1) + lb * (lb + 1) - 2)
    return (a[1][:, [i]] * b[1][:, keep] + a[2][:, [i]] * b[2][:, keep]
            + k * a[3][:, [i]] * b[3][:, keep])


def empty_states(grid, states, l, counts):
    filled = counts[l] if l < len(counts) else 0
    start = grid.first(l)
    return np.r_[0:start, start + filled:len(states[l][0])]


def bare_response(grid, states, counts):
    chi = np.zeros((len(grid.r), len(grid.r)))
    for la, number in enumerate(counts):
        for lb in (la - 1, la + 1):
            if lb < 0:
                continue
            keep = empty_states(grid, states, lb, counts)
            for i in range(grid.first(la), grid.first(la) + number):
                D = pair_density(states[la], i, states[lb], keep, la, lb)
                gap = states[la][0][i] - states[lb][0][keep]
                chi += (D * (2 * max(la, lb) / 3 / gap)) @ D.T
    return chi


def polarizability(grid, Z, core, atom):
    r, w = grid.r, grid.w
    chi = []
    for spin in (0, 1):
        counts = list(core)
        counts[0] += 1 - spin
        states = [grid.levels(l, atom['v'][spin] - Z / r)
                  for l in range(len(core) + 1)]
        chi.append(bare_response(grid, states, counts))
        if spin == 0:
            i = grid.first(0) + core[0]
            keep = empty_states(grid, states, 1, counts)
            D = pair_density(states[0], i, states[1], keep, 0, 1)
            diff = states[1][0][keep] - states[0][0][i]
            valence = 2 / 3 * np.sum(((w * r) @ D)**2 / diff)
            gap = diff[diff > 0].min()
    # floor: the local kernel diverges where the density has vanished
    n = np.maximum(atom['rho'] / (4 * np.pi * r**2), 1e-10)
    size = len(r)
    A = np.eye(2 * size)
    rhs = np.zeros(2 * size)
    fxc = []
    for t in (0, 1):
        step = np.zeros_like(n)
        step[t] = 1e-3 * n[t]
        fxc.append((xc_potential(n + step) - xc_potential(n - step))
                   / (2 * step[t]))
    for s in (0, 1):
        cw = chi[s] * w
        hartree = cw @ (grid.kernel[1] * w)
        rows = slice(s * size, (s + 1) * size)
        rhs[rows] = cw @ r
        for t in (0, 1):
            local = fxc[t][s] * 3 / (4 * np.pi * r**2)
            A[rows, t * size:(t + 1) * size] -= hartree + cw * local
    change = np.linalg.solve(A, rhs).reshape(2, -1).sum(0)
    bare = rhs.reshape(2, -1).sum(0)
    return dict(alpha=-np.sum(w * r * change), bare=-np.sum(w * r * bare),
                shield=-np.sum(w * change / r**2), valence=valence, gap=gap)


grids = {'NR': RadialGrid(False), 'SR': RadialGrid(True)}
nr, sr = grids['NR'], grids['SR']


def dirac_level(Z, radial_nodes, kappa):
    g = np.sqrt(kappa**2 - (Z / C)**2)
    return C**2 * (1 / np.sqrt(1 + (Z / C / (radial_nodes + g))**2) - 1)


# One-electron tests of the relativistic operator
s_levels = sr.levels(0, -87 / sr.r, 2)[0]
s_exact = np.array([dirac_level(87, k, 1) for k in (0, 1)])
assert np.all(abs(s_levels / s_exact - 1) < 1e-4)
p_shift = sr.levels(1, -20 / sr.r, 1)[0][0] + 20**2 / 8
p_mean = (dirac_level(20, 1, 1) + 2 * dirac_level(20, 0, 2)) / 3 + 20**2 / 8
# the weighted mean is exact only to leading order in (Z/c)^2
assert abs(p_shift / p_mean - 1) < 0.05

# Hydrogen polarizability: exact value 9/2
h_states = [nr.levels(l, -1 / nr.r) for l in (0, 1)]
h_chi = bare_response(nr, h_states, [1])
h_alpha = -(nr.w * nr.r) @ h_chi @ (nr.w * nr.r)
assert abs(h_alpha - 4.5) < 1e-4

# Lithium: radial code against an independent Gaussian-basis calculation
li_radial = (scf(nr, 3, [1], 0.0)['E'] - scf(nr, 3, [1], 1.0)['E']) * EV
li_energy = []
for charge, spin in ((0, 1), (1, 0)):
    mol = gto.M(atom='Li 0 0 0', basis='def2-qzvp', charge=charge,
                spin=spin, verbose=0)
    calc = dft.UKS(mol)
    calc.xc = 'lda_x,lda_c_pw'
    li_energy.append(calc.kernel())
    assert calc.converged
li_gauss = (li_energy[1] - li_energy[0]) * EV
assert abs(li_radial - li_gauss) < 0.03

# The four heavy-atom calculations
elements = {'Cs': (55, [5, 4, 2]), 'Fr': (87, [6, 5, 3, 1])}
result = {}
for name, (Z, core) in elements.items():
    for scheme, grid in grids.items():
        atom = scf(grid, Z, core, 1.0)
        ion = scf(grid, Z, core, 0.0, atom['v'].copy())
        data = polarizability(grid, Z, core, atom)
        data.update(atom)
        data['I'] = (ion['E'] - atom['E']) * EV
        data['bound'] = 2 * atom['r2'] / (3 * data['gap'])
        assert abs(data['shield'] - 1) < 0.01
        assert 0.8 * data['bound'] < data['valence'] < data['bound']
        result[name, scheme] = data

# Ionization energy from orbital energies at fractional occupation
x3, w3 = np.polynomial.legendre.leggauss(3)
janak = 0.0
v_start = result['Cs', 'SR']['v']
for x, weight in zip(x3[::-1], w3[::-1]):
    part = scf(sr, 55, elements['Cs'][1], (x + 1) / 2, v_start.copy())
    v_start = part['v']
    janak -= weight / 2 * part['e'] * EV
assert abs(janak - result['Cs', 'SR']['I']) < 0.03

# Direct effect: relativistic operator in the frozen non-relativistic potential
direct, total_shift = {}, {}
for name, (Z, core) in elements.items():
    old = result[name, 'NR']
    curve = CubicSpline(np.log(nr.r), old['v'][0])
    frozen = curve(np.log(np.clip(sr.r, nr.r[0], nr.r[-1])))
    level = sr.levels(0, frozen - Z / sr.r, core[0] + 1)[0][-1]
    direct[name] = (level - old['e']) * EV
    total_shift[name] = (result[name, 'SR']['e'] - old['e']) * EV
assert direct['Fr'] < direct['Cs'] < 0

# Trends and their reversal
rise = {s: result['Fr', s]['I'] - result['Cs', s]['I'] for s in grids}
ratio = {s: result['Fr', s]['alpha'] / result['Cs', s]['alpha'] for s in grids}
assert rise['NR'] < 0 < rise['SR']
assert ratio['SR'] < 1 < ratio['NR']
for name in elements:
    assert result[name, 'SR']['r1'] < result[name, 'NR']['r1']
target = {'Cs': 3.89, 'Fr': 4.07}
for name in elements:
    # a few tenths of an eV is the expected accuracy of LSDA
    assert abs(result[name, 'SR']['I'] - target[name]) < 0.35

print('NR = non-relativistic, SR = scalar-relativistic; method LSDA')
print(f'Coulomb constant e^2/(4 pi eps0): {EV * ANG:.4f} eV angstrom')
for (name, scheme), d in result.items():
    tag = f'{name} {scheme}'
    print(f'{tag} ionization energy: {d["I"]:.3f} eV')
    print(f'{tag} valence s level: {d["e"] * EV:.3f} eV')
    print(f'{tag} valence <r>: {d["r1"] * ANG:.3f} angstrom; '
          f'<r^2>: {d["r2"] * ANG**2:.3f} angstrom^2')
    print(f'{tag} first s-p orbital gap: {d["gap"] * EV:.3f} eV')
    print(f'{tag} valence-only alpha: {d["valence"] * ANG**3:.2f}, '
          f'its upper bound: {d["bound"] * ANG**3:.2f} angstrom^3')
    print(f'{tag} alpha without induced field: {d["bare"] * ANG**3:.2f}'
          ' angstrom^3')
    print(f'{tag} alpha with induced field: {d["alpha"] * ANG**3:.2f}'
          f' angstrom^3 = {d["alpha"]:.1f} atomic units')
    print(f'{tag} nuclear shielding (exact 1): {d["shield"]:.5f}')
for name in elements:
    print(f'{name} relativistic s-level shift: direct {direct[name]:.3f} eV, '
          f'total {total_shift[name]:.3f} eV')
    print(f'{name} target I: {target[name]:.2f} eV; SR minus target: '
          f'{result[name, "SR"]["I"] - target[name]:+.3f} eV')
for scheme in grids:
    print(f'{scheme} change of I from Cs to Fr: {rise[scheme]:+.3f} eV')
    print(f'{scheme} ratio alpha(Fr)/alpha(Cs): {ratio[scheme]:.3f}')
print(f'target change of I from Cs to Fr: {target["Fr"] - target["Cs"]:+.2f} eV')
print(f'Cs SR I by occupation integral: {janak:.3f} eV')
print(f'Li I, radial code: {li_radial:.3f} eV; Gaussian basis: {li_gauss:.3f} eV')
print(f'hydrogen alpha (exact 4.5): {h_alpha:.5f} atomic units')
print(f'Z=87 one-electron 1s: {s_levels[0] * EV:.1f} eV; '
      f'Sommerfeld: {s_exact[0] * EV:.1f} eV')
print(f'Z=20 2p scalar shift: {p_shift * EV:.3f} eV; '
      f'weighted Dirac mean: {p_mean * EV:.3f} eV')
print('finished without a failed check')
```

Output:

```
NR = non-relativistic, SR = scalar-relativistic; method LSDA
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
Cs NR ionization energy: 3.947 eV
Cs NR valence s level: -2.299 eV
Cs NR valence <r>: 3.003 angstrom; <r^2>: 10.224 angstrom^2
Cs NR first s-p orbital gap: 1.349 eV
Cs NR valence-only alpha: 70.97, its upper bound: 72.74 angstrom^3
Cs NR alpha without induced field: 75.22 angstrom^3
Cs NR alpha with induced field: 62.34 angstrom^3 = 420.7 atomic units
Cs NR nuclear shielding (exact 1): 1.00000
Cs SR ionization energy: 4.107 eV
Cs SR valence s level: -2.386 eV
Cs SR valence <r>: 2.899 angstrom; <r^2>: 9.544 angstrom^2
Cs SR first s-p orbital gap: 1.501 eV
Cs SR valence-only alpha: 58.98, its upper bound: 61.03 angstrom^3
Cs SR alpha without induced field: 63.09 angstrom^3
Cs SR alpha with induced field: 52.76 angstrom^3 = 356.1 atomic units
Cs SR nuclear shielding (exact 1): 1.00027
Fr NR ionization energy: 3.802 eV
Fr NR valence s level: -2.221 eV
Fr NR valence <r>: 3.137 angstrom; <r^2>: 11.111 angstrom^2
Fr NR first s-p orbital gap: 1.281 eV
Fr NR valence-only alpha: 81.00, its upper bound: 83.24 angstrom^3
Fr NR alpha without induced field: 86.62 angstrom^3
Fr NR alpha with induced field: 70.99 angstrom^3 = 479.1 atomic units
Fr NR nuclear shielding (exact 1): 1.00000
Fr SR ionization energy: 4.281 eV
Fr SR valence s level: -2.485 eV
Fr SR valence <r>: 2.830 angstrom; <r^2>: 9.081 angstrom^2
Fr SR first s-p orbital gap: 1.734 eV
Fr SR valence-only alpha: 46.98, its upper bound: 50.27 angstrom^3
Fr SR alpha without induced field: 52.12 angstrom^3
Fr SR alpha with induced field: 43.36 angstrom^3 = 292.6 atomic units
Fr SR nuclear shielding (exact 1): 1.00546
Cs relativistic s-level shift: direct -0.305 eV, total -0.087 eV
Cs target I: 3.89 eV; SR minus target: +0.217 eV
Fr relativistic s-level shift: direct -0.988 eV, total -0.265 eV
Fr target I: 4.07 eV; SR minus target: +0.211 eV
NR change of I from Cs to Fr: -0.145 eV
NR ratio alpha(Fr)/alpha(Cs): 1.139
SR change of I from Cs to Fr: +0.174 eV
SR ratio alpha(Fr)/alpha(Cs): 0.822
target change of I from Cs to Fr: +0.18 eV
Cs SR I by occupation integral: 4.108 eV
Li I, radial code: 5.472 eV; Gaussian basis: 5.472 eV
hydrogen alpha (exact 4.5): 4.50000 atomic units
Z=87 one-electron 1s: -116191.3 eV; Sommerfeld: -116191.3 eV
Z=20 2p scalar shift: -4.250 eV; weighted Dirac mean: -4.264 eV
finished without a failed check
```
